# Appendix: Concentration scaling for random $1/r^3$ interactions

## A.1 Model and conventions

Moments sit at random, independent positions with number density $n=c\,n_0$, where $n_0$ is the density of host sites and $c$ the magnetic fraction. They are Ising variables $s_i=\pm1$ with magnetic moment $\mu$ and energy

$$E=-\sum_{i<j}J_{ij}s_is_j-\mu B\sum_i s_i,\qquad J(r)=\frac{A\cos(2k_Fr)}{r^3},\quad r>r_0 .$$

Here $A>0$ has the dimension energy × volume, $B=\mu_0H$ is the applied field, and $r_0$ is the smallest allowed separation. Magnetisation $M$ and magnetic specific heat $C_m$ are taken per volume of alloy, the latter at fixed $B$, and at $B=0$ unless a field is stated.

## A.2 Dimensional analysis

With $r=n^{-1/3}x$, the scaled positions have unit density and

$$J=nA\,\frac{\cos(2k_Fn^{-1/3}x)}{x^3}.$$

The product $nr^3=x^3$ is invariant, but the argument of the cosine is not. Four dimensionless groups remain:

$$\frac{k_BT}{nA},\qquad \frac{\mu B}{nA},\qquad k_Fn^{-1/3},\qquad nr_0^3 .$$

The scaling limit is $k_Fn^{-1/3}\to\infty$ and $nr_0^3\to0$. In the first limit the phase $2k_Fr$ is replaced by an independent, uniformly distributed angle $\theta$ for each pair. This random-phase premise is used below unless $k_F$ is discussed explicitly. If $M$ and $C_m$ have finite limits as $nr_0^3\to0$, two groups survive, and since $n\propto c$,

$$\frac Mc=F\!\left(\frac Tc,\frac Hc\right),\qquad \frac{C_m}{c}=G\!\left(\frac Tc,\frac Hc\right).$$

If the scaled model has a glass transition at $k_BT/(nA)=\tau_g$, then $k_BT_g=\tau_g nA$, so $T_g\propto c$. If $G$ starts linearly at small $T/c$ in zero field, then $C_m\propto c\,(T/c)=T$, and the linear coefficient does not depend on $c$.

The same rescaling applies to vector spins of fixed length with this coupling, because the whole Hamiltonian is again multiplied by $nA$ when $\mu B/(nA)$ is held fixed.

## A.3 Local-field distribution

Let $h=\sum_jJ_{0j}s_j$ be the local field in energy units, with independent random signs $s_j$. For independent positions, the characteristic function is

$$\langle e^{ikh}\rangle=\exp\!\left[-4\pi n\int_{r_0}^\infty r^2\left(1-J_0\!\left(\frac{kA}{r^3}\right)\right)dr\right],$$

where the Bessel function $J_0$ comes from the average over $\theta$.

**Dilute regime, $nr_0^3\ll1$.** The substitution $u=|k|A/r^3$ and $\int_0^\infty(1-J_0(u))u^{-2}du=1$ give, for $r_0=0$,

$$\langle e^{ikh}\rangle=e^{-\Delta|k|},\qquad P(h)=\frac{1}{\pi}\frac{\Delta}{h^2+\Delta^2},\qquad \Delta=\frac{4\pi}{3}nA .$$

The distribution is Lorentzian, with half-width at half-maximum proportional to $Ac$.

For small nonzero $r_0$ and $|k|A\gg r_0^3$, the excluded sphere changes the exponent to $-\frac{4\pi}{3}n(A|k|-r_0^3)$. The range $|k|A\lesssim r_0^3$ affects $P(0)$ at second order in $nr_0^3$. Hence

$$P(0)=\frac{1}{\pi\Delta}\left[1+\frac{4\pi}{3}nr_0^3+\dots\right].$$

**Dense regime, $nr_0^3\gg1$.** The cutoff makes the moments of $h$ finite. The variance and the excess kurtosis are

$$\sigma^2=\frac{2\pi}{3}\frac{nA^2}{r_0^3},\qquad \frac{\kappa_4}{\sigma^4}=\frac{3}{8\pi nr_0^3},$$

with $\kappa_4$ the fourth cumulant. The distribution tends to a Gaussian of width $\sigma\propto\sqrt c$, and the kurtosis is its leading correction. Since $\sigma^2/\Delta^2$ equals the same fraction $3/(8\pi nr_0^3)$, the two widths meet at

$$nr_0^3=\frac{3}{8\pi}.$$

**Role of $k_F$.** Consider the field variance from moments beyond $R=n^{-1/3}$. Writing $\cos^2(2k_Fr)=\frac12[1+\cos(4k_Fr)]$ and integrating the oscillating part by parts gives the leading relative departure from the random-phase value:

$$-\frac{3\sin(4k_FR)}{4k_FR}.$$

Its amplitude falls as $c^{1/3}$ on dilution and reaches one at the nominal crossover $k_FR=3/4$. In the opposite limit $k_FR\to0$, the cosine is replaced by one. For random spin signs the mean $\langle|\cos\theta|\rangle=2/\pi$ then becomes one, and the Lorentzian width is $\frac{\pi}{2}\Delta$. It is still linear in $c$.

## A.4 Temperature regimes of the specific heat

**Low temperature, $k_BT\ll nA$.** A further premise is needed here: each moment is an independent two-level system in a frozen field drawn from $P(h)$. Its level splitting is $2|h|$, so

$$C_m=nk_B\int_{-\infty}^{\infty}P(h)\left(\frac{h}{k_BT}\right)^2\operatorname{sech}^2\!\left(\frac{h}{k_BT}\right)dh .$$

Expanding the Lorentzian about $h=0$ gives

$$C_m=\frac{k_B^2T}{8A}\left[1-\frac{7\pi^2}{20}\left(\frac{k_BT}{\Delta}\right)^2+\dots\right].$$

The density $n$ cancels from the linear coefficient because $P(0)\propto1/n$. At finite $r_0$ the correction to $P(0)$ multiplies this coefficient by $1+\frac{4\pi}{3}nr_0^3$, which is its leading dependence on $c$.

**Intermediate temperature, $nA\ll k_BT\ll A/r_0^3$.** The density expansion is taken to order $n^2$, which means isolated moments plus pairs. For an even function $g$ of $K=J/k_BT$ whose integral converges, the sum over pairs at $r_0\to0$ is

$$\frac{n^2}{2}\int d^3r\,\langle g(K)\rangle_\theta=\frac43\frac{n^2A}{k_BT}\int_0^\infty\frac{g(K)}{K^2}\,dK .$$

A pair has partition function $4\cosh K$ and specific heat $k_BK^2\operatorname{sech}^2K$. Therefore

$$C_m=\frac43\,\frac{n^2A}{T}\left[1-\frac{\pi^2}{24}\left(\frac{r_0^3k_BT}{A}\right)^2+\dots\right].$$

The bracket contains the leading effect of the excluded sphere: inside it, contributions come from phases near the zeros of the cosine. The frozen-field formula would give twice the leading term, because it assigns an independent excitation to both members of a pair.

**High temperature, $k_BT\gg A/r_0^3$.** All pair couplings are now small compared with $k_BT$, and

$$C_m=\frac{\pi}{3}\frac{k_Bn^2A^2}{r_0^3(k_BT)^2}\left[1-\frac14\left(\frac{A}{r_0^3k_BT}\right)^2+\dots\right].$$

This result depends on $r_0$ and does not obey $C_m/c=G(T/c)$.

**Crossovers.** Equating neighbouring leading terms gives

$$k_BT_\times=\sqrt{\frac{32}{3}}\,nA,\qquad k_BT_0=\frac{\pi}{4}\frac{A}{r_0^3}.$$

The first moves linearly with $c$, while the second stays fixed. They meet at $nr_0^3=\pi/(4\sqrt{32/3})$, where the intermediate window has closed.

**Energy.** The pair energy is $-J\tanh K$. In the intermediate regime its sum is

$$U_2=-\frac43n^2A\left[\ln\frac{8A}{\pi r_0^3k_BT}+\gamma_E-1\right],$$

with $\gamma_E$ Euler's constant. At fixed $T/n$, the ratio $U_2/(n^2A)$ contains the term $\frac43\ln(nr_0^3)$. The energy therefore violates simple scaling logarithmically. The violating term is independent of temperature at fixed $n$, so it drops out of $C_m=\partial U/\partial T$.

## A.5 Field regimes of the magnetisation

**Weak field, intermediate temperature.** Let $b=\mu B/k_BT\ll1$. The partition function of a pair is $2e^K\cosh2b+2e^{-K}$. After averaging over the sign of $K$, the pair correction linear in $b$ vanishes, and the cubic one is $-2b^3\tanh^2K$ in units of $\mu$. With $\int_0^\infty\tanh^2K\,K^{-2}dK=14\zeta(3)/\pi^2$,

$$\frac{M}{n\mu}=b-\frac{b^3}{3}\left[1+\frac{112\,\zeta(3)}{\pi^2}\frac{nA}{k_BT}\right]+\dots$$

To order $n^2$ the initial susceptibility is the Curie value $n\mu^2/k_BT$, while the cubic response carries the interaction. The two terms in the bracket are equal at the nominal temperature $k_BT_3=112\,\zeta(3)nA/\pi^2$.

**Weak field, zero temperature.** Under the frozen-field premise, each moment follows the sign of $h+\mu B$, so

$$\frac{M}{n\mu}=\frac2\pi\arctan\frac{\mu B}{\Delta},\qquad M=\frac{3\mu^2B}{2\pi^2A}\left[1-\frac13\left(\frac{\mu B}{\Delta}\right)^2+\dots\right].$$

The second form holds for $\mu B\ll\Delta$, and its initial slope is independent of $c$. The initial line reaches $M=n\mu$ at $\mu B_\times=\pi\Delta/2$, which sets the crossover field.

**Strong field, $nA\ll\mu B\ll A/r_0^3$ and $k_BT\ll\mu B$.** At zero temperature, a pair with $J<-\mu B$ is antiparallel and loses the moment $2\mu$. At low temperature the two antiparallel states shift the threshold to $|J|=\mu B-\frac12k_BT\ln2$. Summing over pairs gives

$$\frac{M}{n\mu}=1-\frac43\frac{nA}{\mu B}\left[1+\frac{\ln2}{2}\frac{k_BT}{\mu B}+\dots\right].$$

For $\mu B>A/r_0^3$ no pair satisfies the zero-temperature condition, and the defect of order $n^2$ vanishes at $T=0$.

## A.6 Numbers for a model AgMn alloy

The setting is a silver contact metal with dilute manganese, represented by the Ising model above. All material parameters are assumed: $n_0=$ 6 × 10²² cm⁻³, $A=$ 0.3 meV nm³, $k_F=$ 12 nm⁻¹, $r_0=$ 0.3 nm, and $\mu$ equal to 5 Bohr magnetons. The results belong to this model.

| $c$ (%) | $n^{-1/3}$ (nm) | $\Delta/k_B$ (K) | $T_\times$ (K) | $B_\times$ (T) | $3/(4k_FR)$ |
|---|---|---|---|---|---|
| 0.1 | 2.55 | 0.875 | 0.682 | 0.409 | 0.0245 |
| 0.3 | 1.77 | 2.62 | 2.05 | 1.23 | 0.0353 |
| 1 | 1.19 | 8.75 | 6.82 | 4.09 | 0.0527 |

The linear specific-heat coefficient in the scaling limit is 496 J m⁻³ K⁻² for every row. At $c=$ 1 %, the excluded sphere raises it by the fraction 0.0679. At 0.5 K and the same concentration, the quadratic temperature correction lowers $C_m$ by the fraction 0.0113.

The upper crossover is $T_0=$ 101 K, above $T_\times$ in all three rows. The Lorentzian and Gaussian widths meet at $c=$ 7.37 %, and the intermediate temperature window closes at $c=$ 14.8 %.

At $c=$ 1 % and 20 K, the leading pair term gives $C_m/(nk_B)=$ 0.139. At $c=$ 0.1 % the same value occurs at 2.00 K, as scaling requires. The excluded-sphere corrections at these two points are the fractions 0.00989 and 9.89 × 10⁻⁵, so the scaling improves on dilution at fixed $T/c$. The cubic-response crossover at $c=$ 1 % is $T_3=$ 28.5 K.

An assumed glass temperature of 10 K at $c=$ 1 % corresponds to $\tau_g=$ 4.79. Linear scaling then places $T_g$ at 3.00 K for $c=$ 0.3 % and at 1.00 K for $c=$ 0.1 %.